# How Large Is the Single-Precision Rounding Error in Density-Fitted MP2?: test program

```python
"""Rounding error of density-fitted MP2 in single precision, tested on N2.

Result under test: independent roundings change the energy by
sigma*sqrt(sum (X dE/dX)^2), sigma = u/sqrt(8 ln 2), while one-sided
roundings add linearly, and a long single-precision running sum, which adds
terms one by one, loses small terms.
u: unit roundoff 2^-24; A: integrals (ia|P); J: auxiliary Coulomb metric;
B: fitted integrals with V = B B^T = (ia|jb); D: positive MP2 denominator;
T = (2(ia|jb)-(ib|ja))/D; E: MP2 correlation energy. Hartree atomic units.
"""
import numpy as np
import scipy.linalg as sl
from scipy import constants
from pyscf import gto, scf, mp, df

rng = np.random.default_rng(12345)
f32, f64 = np.float32, np.float64
u = 2.0**-24
sigma = u / np.sqrt(8 * np.log(2))


def rms(values):
    return float(np.sqrt(np.mean(np.square(values))))


def show(label, value, unit="", fmt=".4e"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


def near(measured, predicted, low, high):
    assert low < measured / predicted < high, (measured, predicted)


# Reference orbitals and conventional MP2, both in double precision.
bond = 2.1
mol = gto.M(atom=f"N 0 0 0; N 0 0 {bond}", unit="Bohr",
            basis="cc-pvtz", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol, mf.conv_tol_grad = 1e-11, 1e-7
mf.kernel()
assert mf.converged
n_core, n_docc = 2, mol.nelectron // 2
Co, Cv = mf.mo_coeff[:, n_core:n_docc], mf.mo_coeff[:, n_docc:]
levels = mf.mo_energy[n_core:]
no, nv = Co.shape[1], Cv.shape[1]
nov = no * nv
E_conventional = mp.MP2(mf, frozen=n_core).kernel()[0]


def denominator(e):
    gap = e[None, no:] - e[:no, None]
    return gap[:, :, None, None] + gap[None, None, :, :]


D = denominator(levels)


def energy(V, den=D):
    V4 = V.reshape(no, nv, no, nv)
    exchange = V4.transpose(0, 3, 2, 1)
    return -float((V4 * (2 * V4 - exchange) / den).sum(dtype=f64))


def transform(ao, occ, vir):
    return np.einsum("mnP,mi,na->iaP", ao, occ, vir,
                     optimize=True).reshape(nov, -1)


def integrals(aux_basis):
    aux = df.addons.make_auxmol(mol, aux_basis)
    ao = df.incore.aux_e2(mol, aux, intor="int3c2e", aosym="s1")
    return ao, transform(ao, Co, Cv), aux.intor("int2c2e")


def fit(A, J):
    L = sl.cholesky(J, lower=True)
    return sl.solve_triangular(L, A.T, lower=True).T


def energy_from_B(B):
    B = B.astype(f64)
    return energy(B @ B.T)


def condition(J):
    scale = 1 / np.sqrt(np.diag(J))
    w = np.linalg.eigvalsh(J * np.outer(scale, scale))
    return w[-1] / w[0]


ao3, A, J = integrals("cc-pvtz-ri")
naux = J.shape[0]
B = fit(A, J)
V = B @ B.T
E = energy(V)
assert abs(E - E_conventional) < 1e-3
V4 = V.reshape(no, nv, no, nv)
Vx = V4.transpose(0, 3, 2, 1)
T4 = (2 * V4 - Vx) / D
T = T4.reshape(nov, nov)

# Storage and multiplication: rotations of the auxiliary index keep E fixed.
gradient_B = -4 * T @ B
assert abs(np.sum(gradient_B * B) - 4 * E) < 1e-9
near_err, chop_err, seq_err, gemm_err, recipe_err = [], [], [], [], []
storage_var, worst, product_var, var_V = [], [], [], np.zeros((nov, nov))
D32 = D.astype(f32)
n_rot, n_seq, n_model = 160, 60, 4
for sample in range(n_rot):
    Q = np.linalg.qr(rng.standard_normal((naux, naux)))[0]
    Br = B @ Q
    weight = (gradient_B @ Q) * Br
    storage_var.append(sigma**2 * np.sum(weight**2))
    worst.append(u * np.sum(np.abs(weight)))
    b = Br.astype(f32)
    E_b = energy_from_B(b)
    near_err.append(E_b - E)
    too_big = np.abs(b.astype(f64)) > np.abs(Br)
    chopped = np.where(too_big, np.nextafter(b, f32(0)), b)
    chop_err.append(energy_from_B(chopped) - E)
    V32 = b @ b.T
    gemm_err.append(energy(V32.astype(f64)) - E_b)
    recipe_err.append(energy(V32, D32) - E)
    if sample < n_seq:
        total = np.zeros((nov, nov), dtype=f32)
        for k in range(naux):
            total += np.outer(b[:, k], b[:, k])
        seq_err.append(energy(total.astype(f64)) - E_b)
    if sample < n_model:
        partial = np.zeros((nov, nov))
        squares = np.zeros((nov, nov))
        for k in range(naux):
            p = np.outer(Br[:, k], Br[:, k])
            partial += p
            squares += p**2
            if k > 0:
                squares += partial**2
        vv = sigma**2 * squares
        var_V += vv / n_model
        product_var.append(8 * np.sum(T**2 * vv)
                           - 4 * np.sum(np.diag(T)**2 * np.diag(vv)))
storage_pred = np.sqrt(np.mean(storage_var))
product_pred = np.sqrt(np.mean(product_var))
chop_pred = -4 * E * u / (2 * np.log(2))
near(rms(near_err), storage_pred, 0.75, 1.3)
assert abs(np.mean(near_err)) < 4 * np.std(near_err) / np.sqrt(n_rot)
near(np.mean(chop_err), chop_pred, 0.93, 1.07)
near(rms(seq_err), product_pred, 0.6, 1.5)
assert rms(gemm_err) < 2 * product_pred
term_pred = sigma * np.sqrt(10 * np.sum((V * T)**2))
recipe_pred = np.sqrt(storage_pred**2 + product_pred**2 + term_pred**2)
near(rms(recipe_err), recipe_pred, 0.2, 2.0)

# Zero-mean noise in V leaves a quadratic, always negative, mean shift.
same = np.zeros((no, nv, no, nv), dtype=bool)
same |= np.eye(no, dtype=bool)[:, None, :, None]
same |= np.eye(nv, dtype=bool)[None, :, None, :]
quad_pred = -np.sum(var_V.reshape(D.shape) * (2 - same) / D)
quad_measured, amplify = [], 1e3
for sample in range(10):
    g = rng.standard_normal((nov, nov))
    g = np.tril(g) + np.tril(g, -1).T
    noise = amplify * np.sqrt(var_V) * g
    shift = (energy(V + noise) + energy(V - noise)) / 2 - E
    quad_measured.append(shift / amplify**2)
near(np.mean(quad_measured), quad_pred, 0.85, 1.15)

# Raw integrals and metric: scaling auxiliary functions keeps E fixed.
C = sl.solve(J, A.T, assume_a="pos").T
weight_A = -4 * (T @ C) * A
weight_J = 2 * (C.T @ T @ C) * J
A_pred = sigma * np.linalg.norm(weight_A)
J_pred = sigma * np.sqrt(2 * np.sum(weight_J**2)
                         - np.sum(np.diag(weight_J)**2))


def single_fit_errors(A, J, reference, count):
    errors, failures = [], 0
    for _ in range(count):
        s = 2.0**rng.random(J.shape[0])
        try:
            b = fit((A * s).astype(f32), (J * np.outer(s, s)).astype(f32))
            assert b.dtype == f32
            errors.append(energy_from_B(b) - reference)
        except np.linalg.LinAlgError:
            failures += 1
    return (rms(errors) if errors else float("nan")), failures


A_err, J_err, transform_err = [], [], []
for sample in range(120):
    s = 2.0**rng.random(naux)
    As, Js = A * s, J * np.outer(s, s)
    A_err.append(energy_from_B(fit(As.astype(f32).astype(f64), Js)) - E)
    J_err.append(energy_from_B(fit(As, Js.astype(f32).astype(f64))) - E)
    if sample < 30:
        At = transform((ao3 * s).astype(f32), Co.astype(f32), Cv.astype(f32))
        transform_err.append(energy_from_B(fit(At.astype(f64), Js)) - E)
near(rms(A_err), A_pred, 0.6, 1.7)
near(rms(J_err), J_pred, 0.7, 1.4)
n_fit = 40
fit_rms, fit_fail = single_fit_errors(A, J, E, n_fit)

ri_shells = gto.basis.load("cc-pvtz-ri", "N")
redundant = []
for eta in (3e-2, 3e-4):
    extra = [[0, [prim[0] * (1 + eta), 1.0]]
             for shell in ri_shells if shell[0] == 0 for prim in shell[1:]]
    _, A2, J2 = integrals({"N": ri_shells + extra})
    E2 = energy_from_B(fit(A2, J2))
    redundant.append((eta, condition(J2),
                      *single_fit_errors(A2, J2, E2, n_fit)))
assert redundant[-1][3] >= n_fit // 2

# Orbital energies: a random energy unit gives new roundings.
y = V4 * T4 / D
slope = np.concatenate([-2 * y.sum(axis=(1, 2, 3)), 2 * y.sum(axis=(0, 2, 3))])
group = np.unique(np.round(levels, 6), return_inverse=True)[1]
level_pred = sigma * np.linalg.norm(np.bincount(group, slope * levels))
level_err = []
for sample in range(400):
    s = 2.0**rng.random()
    rounded = (levels * s).astype(f32).astype(f64) / s
    level_err.append(energy(V, denominator(rounded)) - E)
near(rms(level_err), level_pred, 0.7, 1.35)

# Running energy sum for noninteracting copies, in real single precision.
x = ((V4**2 + Vx**2 - V4 * Vx) / D).ravel()
assert x.min() >= 0 and abs(x.sum() + E) < 1e-10
x32 = x.astype(f32)
x_double = x32.astype(f64)
one_copy = x_double.sum()
buffer = np.concatenate([np.zeros(1, dtype=f32), x32])
running, model, sums = f32(0), 0.0, []
for copies in range(1, 1025):
    buffer[0] = running
    running = np.add.accumulate(buffer, dtype=f32)[-1]
    q = float(np.spacing(f32(model)))
    model += q * np.rint(x_double / q).sum()
    if copies in (1, 16, 64, 256, 1024):
        measured = float(running) / copies - one_copy
        predicted = model / copies - one_copy
        sums.append((copies, measured, predicted))
        if copies >= 64:
            near(measured, predicted, 0.85, 1.15)
walk = sigma * one_copy * np.sqrt(x.size * 1024 / 3)
assert abs(sums[-1][1]) > 3 * walk
q_last = float(np.spacing(running))
lost = x_double < q_last / 2
E_spacing = float(np.spacing(f32(abs(mf.e_tot))))

to_kj = constants.value("Hartree energy") * constants.N_A / 1000
show("N2 bond length", bond, "bohr", ".2f")
print(f"Active occupied, virtual, auxiliary functions: {no}, {nv}, {naux}")
show("RHF total energy", mf.e_tot, "hartree", ".8f")
show("Conventional MP2 correlation energy", E_conventional, "hartree", ".8f")
show("Density-fitted MP2 correlation energy", E, "hartree", ".8f")
show("Density-fitting error", E - E_conventional, "hartree")
show("Smallest MP2 denominator", D.min(), "hartree", ".4f")
show("Unit roundoff u", u)
show("RMS relative rounding error sigma", sigma)
show("B storage, measured rms error", rms(near_err), "hartree")
show("B storage, predicted rms error", storage_pred, "hartree")
show("B storage, measured mean error", np.mean(near_err), "hartree")
show("B storage, first-order worst case", np.mean(worst), "hartree")
show("B chopping, measured mean bias", np.mean(chop_err), "hartree")
show("B chopping, predicted bias", chop_pred, "hartree")
show("B chopping, scatter about mean", np.std(chop_err), "hartree")
show("1000 independent molecules, storage rms",
     np.sqrt(1000) * storage_pred, "hartree")
show("1000 independent molecules, chopping bias", 1000 * chop_pred, "hartree")
show("Sequential product, measured rms error", rms(seq_err), "hartree")
show("Sequential product, predicted rms error", product_pred, "hartree")
show("Library product, measured rms error", rms(gemm_err), "hartree")
show("Quadratic bias, from scaled noise", np.mean(quad_measured), "hartree")
show("Quadratic bias, predicted", quad_pred, "hartree")
show("Raw integral rounding, measured rms", rms(A_err), "hartree")
show("Raw integral rounding, predicted rms", A_pred, "hartree")
show("Single AO-to-MO transform, rms error", rms(transform_err), "hartree")
show("Metric rounding, measured rms", rms(J_err), "hartree")
show("Metric rounding, predicted rms", J_pred, "hartree")
show("Metric condition number, unit diagonal", condition(J))
print(f"Single metric fit: rms {fit_rms:.4e} hartree, "
      f"failures {fit_fail} of {n_fit}")
for eta, kappa, error, failures in redundant:
    print(f"Extra s functions, exponent shift {eta:.0e}: condition {kappa:.2e},"
          f" rms {error:.3e} hartree, failures {failures} of {n_fit}")
show("Orbital-energy rounding, measured rms", rms(level_err), "hartree")
show("Orbital-energy rounding, predicted rms", level_pred, "hartree")
show("Energy terms per molecule", x.size, "", "d")
for copies, measured, predicted in sums:
    print(f"Single sum, {copies} copies: error in -E per molecule "
          f"{measured:.4e}, predicted {predicted:.4e} hartree")
show("Random-walk estimate per molecule, 1024 copies", walk, "hartree")
show("Spacing of single sum at 1024 copies", q_last, "hartree")
show("Fraction of terms below half that spacing", lost.mean(), "", ".4f")
show("Energy in those terms per molecule", x_double[lost].sum(), "hartree")
show("Single terms, double sum: error in -E", one_copy - x.sum(), "hartree")
show("Single spacing at RHF total energy", E_spacing, "hartree")
show("Mixed-precision recipe, measured rms", rms(recipe_err), "hartree")
show("Mixed-precision recipe, estimated rms", recipe_pred, "hartree")
show("Mixed-precision recipe, mean error", np.mean(recipe_err), "hartree")
show("Mixed-precision recipe, rms converted", rms(recipe_err) * to_kj, "kJ/mol")
print("success")
```

It prints:

```
N2 bond length: 2.10 bohr
Active occupied, virtual, auxiliary functions: 5, 53, 162
RHF total energy: -108.98031069 hartree
Conventional MP2 correlation energy: -0.37743296 hartree
Density-fitted MP2 correlation energy: -0.37743214 hartree
Density-fitting error: 8.1732e-07 hartree
Smallest MP2 denominator: 1.5231 hartree
Unit roundoff u: 5.9605e-08
RMS relative rounding error sigma: 2.5312e-08
B storage, measured rms error: 9.6911e-10 hartree
B storage, predicted rms error: 8.3388e-10 hartree
B storage, measured mean error: -9.4404e-12 hartree
B storage, first-order worst case: 9.7765e-08 hartree
B chopping, measured mean bias: 6.4923e-08 hartree
B chopping, predicted bias: 6.4912e-08 hartree
B chopping, scatter about mean: 9.7046e-10 hartree
1000 independent molecules, storage rms: 2.6370e-08 hartree
1000 independent molecules, chopping bias: 6.4912e-05 hartree
Sequential product, measured rms error: 9.1311e-09 hartree
Sequential product, predicted rms error: 9.3075e-09 hartree
Library product, measured rms error: 9.0089e-09 hartree
Quadratic bias, from scaled noise: -1.7132e-14 hartree
Quadratic bias, predicted: -1.7430e-14 hartree
Raw integral rounding, measured rms: 4.6394e-09 hartree
Raw integral rounding, predicted rms: 3.6817e-09 hartree
Single AO-to-MO transform, rms error: 2.2089e-07 hartree
Metric rounding, measured rms: 4.7209e-08 hartree
Metric rounding, predicted rms: 4.5196e-08 hartree
Metric condition number, unit diagonal: 4.1519e+06
Single metric fit: rms 9.1934e-08 hartree, failures 0 of 40
Extra s functions, exponent shift 3e-02: condition 2.47e+12, rms nan hartree, failures 40 of 40
Extra s functions, exponent shift 3e-04: condition 5.19e+16, rms nan hartree, failures 40 of 40
Orbital-energy rounding, measured rms: 2.8936e-09 hartree
Orbital-energy rounding, predicted rms: 2.8330e-09 hartree
Energy terms per molecule: 70225
Single sum, 1 copies: error in -E per molecule 1.1550e-06, predicted 0.0000e+00 hartree
Single sum, 16 copies: error in -E per molecule -3.0793e-05, predicted -3.0262e-05 hartree
Single sum, 64 copies: error in -E per molecule -4.5512e-04, predicted -4.4591e-04 hartree
Single sum, 256 copies: error in -E per molecule -2.5284e-03, predicted -2.5185e-03 hartree
Single sum, 1024 copies: error in -E per molecule -1.1713e-02, predicted -1.1708e-02 hartree
Random-walk estimate per molecule, 1024 copies: 4.6773e-05 hartree
Spacing of single sum at 1024 copies: 3.0518e-05 hartree
Fraction of terms below half that spacing: 0.9505
Energy in those terms per molecule: 3.2566e-02 hartree
Single terms, double sum: error in -E: 4.5396e-10 hartree
Single spacing at RHF total energy: 7.6294e-06 hartree
Mixed-precision recipe, measured rms: 9.3699e-09 hartree
Mixed-precision recipe, estimated rms: 9.4580e-09 hartree
Mixed-precision recipe, mean error: -2.0777e-09 hartree
Mixed-precision recipe, rms converted: 2.4601e-05 kJ/mol
success
```
